# The scale length of a short bulk MOSFET: margin comments

**The result.** Let a gate insulator of thickness $t_i$ and relative permittivity $\varepsilon_i$ lie on a depleted semiconductor layer of depth $W_d$ and relative permittivity $\varepsilon_s$. The scale length $\lambda$ is the largest root of

$$\frac{1}{\varepsilon_i}\tan\frac{\pi t_i}{\lambda}+\frac{1}{\varepsilon_s}\tan\frac{\pi W_d}{\lambda}=0 ,$$

where equal thicknesses are covered by the product form of comment 4. It obeys $\max(t_i,W_d)<\lambda\le 2\max(t_i,W_d)$, and the barrier lowering of a long channel of length $L$ is proportional to $\exp[-\pi L/(2\lambda)]$.

**Axes and premises.** The coordinate $x$ points from the gate into the semiconductor, with the interface at $x=0$, the gate at $x=-t_i$ and the depletion edge at $x=W_d$. The coordinate $y$ runs along the channel from the source at $0$ to the drain at $L$. The device is an n-channel transistor with uniform acceptor density $N_a$, and $q$ is the elementary charge. The premises are:

- The semiconductor rectangle is fully depleted and its mobile charge is left out, as for operation below threshold.
- $W_d$ is the same for all $y$ and all drain voltages considered.
- Gate and depletion edge are equipotentials, the latter at potential zero.
- Insulator and interface carry no charge.
- The potential on the two sides $y=0$ and $y=L$ is given, in the insulator as well as in the semiconductor.

## 1. Beside "solve Laplace's equation"

The potential $\psi$ obeys Poisson's equation in the semiconductor, so the charge has to be removed first. Write $\psi(x,y)=v(x)+u(x,y)$. Let $v$ satisfy

$$v''=0\ \ (x<0),\qquad v''=C\equiv\frac{qN_a}{\varepsilon_s\varepsilon_0}\ \ (x>0),$$

with $v(-t_i)=V_g$, $v(W_d)=0$, and with $v$ and $\varepsilon v'$ continuous at $x=0$. Here $V_g$ is the gate potential including the work-function offset.

Such a $v$ exists. With $\varphi=v(0)$, the semiconductor part is

$$v=\varphi\left(1-\frac{x}{W_d}\right)+\frac{C}{2}\,(x^2-W_dx),$$

and the insulator part is linear with slope $(\varphi-V_g)/t_i$. Equal displacement at $x=0$ demands

$$\varepsilon_i\frac{\varphi-V_g}{t_i}=-\varepsilon_s\left(\frac{\varphi}{W_d}+\frac{CW_d}{2}\right),$$

which has the single solution

$$\varphi=\frac{\varepsilon_iV_g/t_i-\varepsilon_sCW_d/2}{\varepsilon_i/t_i+\varepsilon_s/W_d}.$$

Since $v$ carries all the charge and both equipotential values, $u$ obeys Laplace's equation in each layer and vanishes at $x=-t_i$ and $x=W_d$. Both $u$ and $\varepsilon\,\partial u/\partial x$ are continuous at $x=0$. The influence of source and drain is contained in $u$ alone.

## 2. Beside "the same $\lambda$ in both layers"

Seek products $u=X(x)Y(y)$. In each layer Laplace's equation gives $X''/X=-Y''/Y=-\kappa^2$, with a constant that could differ between the layers.

Continuity of $u$ for every $y$ reads $X_i(0)Y_i(y)=X_s(0)Y_s(y)$. If these interface values are nonzero, $Y_i$ and $Y_s$ are proportional and share one $\kappa^2$. If they are zero, the slopes of $X$ at the interface are nonzero, because a solution of a second-order linear equation with zero value and zero slope vanishes identically. Continuity of displacement then makes $Y_i$ and $Y_s$ proportional. A product that vanishes in one layer has zero value and zero slope on the other side of the interface, so it vanishes there too.

## 3. Beside "sines across, exponentials along"

The sign of $\kappa^2$ follows from the boundary conditions. Multiply $(\varepsilon X')'=-\kappa^2\varepsilon X$ by the complex conjugate $X^*$ and integrate by parts over both layers. The end terms vanish with $X$, and the interface terms cancel because $X$ and $\varepsilon X'$ are continuous. There remains

$$\int_{-t_i}^{W_d}\varepsilon|X'|^2dx=\kappa^2\int_{-t_i}^{W_d}\varepsilon|X|^2dx .$$

Hence $\kappa^2$ is real and not negative. It is not zero either, since $X'=0$ together with $X=0$ at the ends gives $X=0$ throughout. Take $\kappa>0$ and define $\lambda=\pi/\kappa$. The solutions that vanish at the outer planes are

$$X=A\sin\kappa(x+t_i)\ \ (x<0),\qquad X=B\sin\kappa(W_d-x)\ \ (x>0),$$

while $Y$ is a combination of $e^{\kappa y}$ and $e^{-\kappa y}$.

## 4. Beside "divide the two matching conditions"

Continuity of potential and of normal displacement at $x=0$ gives

$$A\sin\kappa t_i=B\sin\kappa W_d,\qquad \varepsilon_iA\cos\kappa t_i=-\varepsilon_sB\cos\kappa W_d .$$

The minus sign comes from differentiating $W_d-x$. A nonzero pair $(A,B)$ exists if and only if the determinant of this linear system vanishes:

$$F(\kappa)\equiv\varepsilon_s\sin\kappa t_i\cos\kappa W_d+\varepsilon_i\cos\kappa t_i\sin\kappa W_d=0 .$$

This product form needs no division. To reach the tangents, divide by $\varepsilon_i\varepsilon_s\cos\kappa t_i\cos\kappa W_d$, which requires nonzero cosines. If just one cosine vanishes, one term of $F$ is zero and the other is not, so $\kappa$ is no root. At a root, therefore, either both cosines differ from zero and the tangent equation holds, or both vanish and the product form has to be used.

Two special cases follow directly.

- Equal permittivities $\varepsilon$: $F=\varepsilon\sin\kappa(t_i+W_d)$. The smallest positive root is $\kappa=\pi/(t_i+W_d)$, so $\lambda=t_i+W_d$.
- Equal thicknesses $t$: $F=\tfrac12(\varepsilon_i+\varepsilon_s)\sin2\kappa t$. The smallest positive root is $\kappa=\pi/(2t)$, so $\lambda=2t$ for any pair of permittivities. Here both cosines vanish.

## 5. Beside "expand the source and drain potentials"

The modes are orthogonal with the permittivity as weight. For two roots $\kappa_m\ne\kappa_n$, multiply each mode equation by the other mode, subtract and integrate:

$$(\kappa_m^2-\kappa_n^2)\int_{-t_i}^{W_d}\varepsilon X_mX_n\,dx=\Big[\varepsilon(X_mX_n'-X_nX_m')\Big]_{-t_i}^{W_d}=0 .$$

The bracket has no jump at the interface, since $X$ and $\varepsilon X'$ are continuous. Without the weight $\varepsilon$ the interface terms would not cancel in general.

This is a regular Sturm–Liouville problem with piecewise constant coefficients, so its modes are complete for square-integrable side data. Number the roots by increasing $\kappa_n$, so that $\lambda=\pi/\kappa_1$, and normalise by $\int\varepsilon X_n^2dx=1$. If $u(x,0)=g_S(x)$ and $u(x,L)=g_D(x)$, then

$$u=\sum_nX_n(x)\,\frac{S_n\sinh\kappa_n(L-y)+D_n\sinh\kappa_ny}{\sinh\kappa_nL},$$

$$S_n=\int\varepsilon X_ng_S\,dx,\qquad D_n=\int\varepsilon X_ng_D\,dx .$$

## 6. Beside "the largest root lies between one and two thicknesses"

Let $a$ be the larger and $b$ the smaller thickness, with permittivities $\varepsilon_a$ and $\varepsilon_b$. Then

$$F=\varepsilon_b\sin\kappa a\cos\kappa b+\varepsilon_a\cos\kappa a\sin\kappa b .$$

For $0<\kappa a<\pi/2$ all four trigonometric factors are positive, so there is no root and $\lambda\le2a$. At $\kappa a=\pi/2$ the function equals $\varepsilon_b\cos(\pi b/2a)$. This is zero for $b=a$, which gives $\lambda=2a$, and positive for $b<a$. At $\kappa a=\pi$ it equals $-\varepsilon_a\sin(\pi b/a)$, which is negative for $b<a$. By continuity a root then lies between these two points. In both cases

$$a<\lambda\le2a,$$

with equality on the right for equal thicknesses and for no others.

There is just one root with $\lambda>a$. For such a root $\kappa t_i$ and $\kappa W_d$ are both below $\pi$, so both sines in the first matching condition are positive and $A$ and $B$ have the same sign. The mode then keeps one sign between gate and depletion edge. Two modes of this kind would have a nonzero weighted overlap, against comment 5. Hence the first mode can be taken positive, and every other root obeys $\pi/\kappa_n\le a<\lambda$.

## 7. Beside "compare with the sum of the thicknesses"

At $\kappa=\pi/(t_i+W_d)$ the two arguments add up to $\pi$. With $\theta=\pi t_i/(t_i+W_d)$ the function becomes

$$F=(\varepsilon_i-\varepsilon_s)\sin\theta\cos\theta .$$

Let $t_i<W_d$, so that $\theta<\pi/2$. By comment 6, $F$ is positive below $\kappa_1$ and negative between $\kappa_1$ and $\pi/W_d$. If $\varepsilon_i>\varepsilon_s$, then $F$ is positive at this point, hence $\kappa_1>\pi/(t_i+W_d)$ and $\lambda<t_i+W_d$. If $\varepsilon_i<\varepsilon_s$, the inequality is reversed.

## 8. Beside "replace the insulator by an equivalent thickness"

For a thin insulator, expand about $t_i=0$, where $\kappa_1=\pi/W_d$. At that point

$$\frac{\partial F}{\partial t_i}=-\frac{\pi\varepsilon_s}{W_d},\qquad \frac{\partial F}{\partial\kappa}=-\varepsilon_iW_d .$$

Implicit differentiation gives $d\kappa_1/dt_i=-\pi\varepsilon_s/(\varepsilon_iW_d^2)$. Since $d\lambda=-(\pi/\kappa^2)\,d\kappa$,

$$\lambda=W_d+\frac{\varepsilon_s}{\varepsilon_i}\,t_i+O(t_i^2).$$

To first order the insulator enters through $t_i/\varepsilon_i$, the quantity that also fixes its capacitance per area. The full equation does not share this property. Multiply $t_i$ and $\varepsilon_i$ by a common factor: the capacitance per area stays the same, but $\lambda>t_i$ forces $\lambda$ to grow without limit as the factor grows.

## 9. Beside "the barrier falls as $\exp[-\pi L/(2\lambda)]$"

The electron energy is $-q\psi$, so the top of the barrier along the interface is the minimum of $v(0)+u(0,y)$ over $y$. The barrier lowering relative to the long-channel value is $\Delta E=q\,u_{\min}$.

Assume that $g_S$ and $g_D$ are fixed as $L$ changes, nowhere negative, and not zero almost everywhere. Because the first mode is positive, the interface amplitudes $U_S=S_1X_1(0)$ and $U_D=D_1X_1(0)$ are positive. Put $y=L/2+s$ and let $L$ grow at bounded $s$. The first term of the series obeys

$$e^{\kappa_1L/2}\,\frac{U_S\sinh\kappa_1(L/2-s)+U_D\sinh\kappa_1(L/2+s)}{\sinh\kappa_1L}\ \to\ U_Se^{-\kappa_1s}+U_De^{\kappa_1s}.$$

The remaining terms, multiplied by the same factor, sum to something that tends to zero. Their coefficients are bounded by the normalisation and the Cauchy–Schwarz inequality, each $\kappa_n$ exceeds $\kappa_1$, and $\kappa_n$ grows in proportion to $n$ for large $n$.

The limiting function has its minimum at $s=\ln(U_S/U_D)/(2\kappa_1)$, where both exponential terms equal $\sqrt{U_SU_D}$. The potential along the interface therefore has a minimum near this position, with

$$\Delta E\simeq2q\sqrt{U_SU_D}\;e^{-\pi L/(2\lambda)},$$

in the sense that the ratio of the two sides tends to one. The half in the exponent arises because each contact acts on a minimum about $L/2$ away. A drain voltage that raises $U_D$ raises $\Delta E$ as $\sqrt{U_D}$.

## 10. Beside "for a finite channel"

The minimum of the first-mode term has a closed form. With $\kappa=\kappa_1$, write the term as $Pe^{\kappa y}+Qe^{-\kappa y}$, where

$$P=\frac{U_D-U_Se^{-\kappa L}}{2\sinh\kappa L},\qquad Q=\frac{U_Se^{\kappa L}-U_D}{2\sinh\kappa L}.$$

If $\cosh\kappa L$ exceeds both $U_D/U_S$ and $U_S/U_D$, the derivative is negative at the source and positive at the drain, and $P$ and $Q$ are positive. The minimum lies at $y_m=\ln(Q/P)/(2\kappa)$ and equals $2\sqrt{PQ}$, that is

$$u_m=\frac{\sqrt{2U_SU_D\cosh\kappa L-U_S^2-U_D^2}}{\sinh\kappa L}.$$

For $\kappa L\to\infty$ this returns the exponential law of comment 9.

## 11. Numerical illustration: a high-permittivity gate oxide on silicon

Take a model HfO$_2$ layer with $t_i=$ 6 nm and an assumed relative permittivity of 22, on silicon depleted to $W_d=$ 15 nm. For silicon at 300 K the compiled static dielectric constant is 11.7 (Ioffe Institute).

With $z=\pi W_d/\lambda$ the product form reads

$$\varepsilon_i\cos\frac{zt_i}{W_d}\sin z+\varepsilon_s\sin\frac{zt_i}{W_d}\cos z=0 .$$

Comment 6 places the wanted root between $\pi/2$ and $\pi$. It is $z=$ 2.465, hence

$$\lambda=\frac{\pi W_d}{z},$$

which gives $\lambda=$ **19.1 nm**. As a check, the insulator term of the tangent equation is 0.0687 and the silicon term is −0.0687.

The root lies between $W_d$ and $2W_d$. It is below the sum $t_i+W_d=$ 21.0 nm, as comment 7 requires for the thinner layer with the larger permittivity. The first-order expression of comment 8 gives 18.2 nm, which is smaller than the root.

For the barrier, assume a channel length of 40 nm and first-mode interface amplitudes $U_S=$ 0.5 V and $U_D=$ 0.8 V. The closed form of comment 10 gives a first-mode barrier lowering of 47.2 meV, with the minimum at $y_m=$ 18.6 nm. The exponential law gives 47.3 meV.

In the exponential law, a tenfold reduction of the barrier lowering at fixed amplitudes requires a channel longer by $(2\lambda/\pi)\ln10$, which is 28.0 nm for this model stack.